# Threshold energy for longitudinal acoustic phonon emission by an electron: test program

```python
# Result under test: an electron of mass m can emit a longitudinal acoustic
# (LA) phonon of sound speed v_s only if its kinetic energy exceeds
#     E_s = m v_s^2 / 2   (about 0.06 meV for m = 0.26 m0, v_s = 9 km/s).
# Symbols: k electron wave vector, q phonon wave vector, k_s = m v_s / hbar.
# Working units: energy in meV, length in nm, wave number in 1/nm.
# Thresholds are found by searching the conservation laws for allowed events.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

MEV = 1e-3 * const.e
KIN = const.hbar**2 / (2 * const.m_e) / MEV * 1e18   # hbar^2/2m0, meV nm^2

# Inputs; the silicon values are rough typical ones
mass = 0.26
speed = 9.0e3              # m/s
m_long, m_trans = 0.92, 0.19
lattice = 0.543            # nm
speed_low, speed_high = 8.4e3, 9.4e3
speed_ta = 5.0e3           # transverse phonons, m/s
mobility = 1400.0          # cm2/Vs at 300 K
alpha = 0.5                # nonparabolicity, 1/eV
density = 1e12             # channel electrons, 1/cm2
E_example = 1.0            # meV


def sound_threshold(m_rel, v):
    """Derived threshold m v^2 / 2 in meV."""
    return 0.5 * m_rel * const.m_e * v**2 / MEV


hv = const.hbar * speed / MEV * 1e9                  # hbar v_s, meV nm
E_s = sound_threshold(mass, speed)
k_s = mass * const.m_e * speed / const.hbar * 1e-9
q_zone = 2 * np.pi / lattice


def band(kx, kz, inv):
    """Kinetic energy for inverse relative masses inv = (x, z)."""
    return KIN * (inv[0] * kx**2 + inv[1] * kz**2)


def linear_branch(q):
    return hv * q


def bending_branch(q):
    return hv * (2 * q_zone / np.pi) * np.sin(np.pi * q / (2 * q_zone))


q_grid = np.geomspace(1e-7, q_zone, 121)[:, None]
angles = np.linspace(0, 2 * np.pi, 1441)[None, :]
qx_grid, qz_grid = q_grid * np.sin(angles), q_grid * np.cos(angles)


def search_threshold(direction, inv, branch=linear_branch):
    """Lowest energy at which some phonon costs less than the electron loses.
    The surplus is negative for large q, so a positive value implies an
    energy-conserving event at a somewhat larger q."""
    ux, uz = np.array(direction) / np.hypot(*direction)
    phonon = branch(q_grid)
    low, high = 0.0, 1.0
    for _ in range(32):
        k = 0.5 * (low + high)
        loss = band(k*ux, k*uz, inv) - band(k*ux - qx_grid, k*uz - qz_grid, inv)
        if np.any(loss - phonon > 0):
            high = k
        else:
            low = k
    return band(high * ux, high * uz, inv)


# Isotropic band: straight and bending phonon branch
iso = (1 / mass, 1 / mass)
E_search = search_threshold((0, 1), iso)
E_bending = search_threshold((0, 1), iso, bending_branch)
assert abs(E_search / E_s - 1) < 1e-4
assert abs(E_bending / E_s - 1) < 1e-4
assert abs(E_s - 0.06) < 0.001

# Ellipsoidal valley: velocity at angle beta to the long axis
valley = (1 / m_trans, 1 / m_long)
E_valley = {}
for beta_deg in (0.0, 37.1, 90.0):
    b = np.radians(beta_deg)
    k_direction = (m_trans * np.sin(b), m_long * np.cos(b))
    found = search_threshold(k_direction, valley)
    m_eff = m_long * np.cos(b)**2 + m_trans * np.sin(b)**2
    assert abs(found / sound_threshold(m_eff, speed) - 1) < 1e-4
    E_valley[beta_deg] = found

# One subband of a thin film: no kinetic energy along z, q_z unrestricted
E_film = search_threshold((1, 0), (1 / m_trans, 0.0))
assert abs(E_film / sound_threshold(m_trans, speed) - 1) < 1e-4


# Allowed phonon at a given angle, from energy conservation alone
def emitted_q(k, theta):
    def balance(q):
        final = band(q * np.sin(theta), k - q * np.cos(theta), iso)
        return band(0, k, iso) - final - hv * q
    return brentq(balance, 1e-6, 5.0, xtol=1e-14)


k_ex = np.sqrt(E_example * mass / KIN)
v_ex = const.hbar * k_ex * 1e9 / (mass * const.m_e)
for theta in (0.0, np.radians(40)):
    assert abs(emitted_q(k_ex, theta) - 2*(k_ex*np.cos(theta) - k_s)) < 1e-9
phonon_max = hv * emitted_q(k_ex, 0.0)
assert abs(phonon_max - 4 * (np.sqrt(E_example * E_s) - E_s)) < 1e-7

# Emission cone: widest angle with any allowed phonon
th = np.linspace(0, np.pi, 6001)[None, :]
q_scan = np.geomspace(1e-6, 1, 60)[:, None]
final_energy = band(q_scan * np.sin(th), k_ex - q_scan * np.cos(th), iso)
allowed = np.any(band(0, k_ex, iso) - final_energy - hv * q_scan > 0, axis=0)
cone = np.degrees(th[0, allowed].max())
assert abs(cone - np.degrees(np.arccos(speed / v_ex))) < 0.05

# Stopping at 4 E_s, and absorption by an electron at rest
k_stop = np.sqrt(4 * E_s * mass / KIN)
q_stop = emitted_q(k_stop, 0.0)
assert band(0, k_stop - q_stop, iso) < 1e-10
q_abs = brentq(lambda q: band(0, q, iso) - hv * q, 1e-4, 1.0, xtol=1e-14)
E_abs = hv * q_abs
assert abs(E_abs / (4 * E_s) - 1) < 1e-8


# Thermal population below threshold, by quadrature of the Maxwell law
def fraction_below(T):
    x = E_s * MEV / (const.k * T)
    # substitution energy/kT = u^2 removes the square-root edge
    return quad(lambda u: 4/np.sqrt(np.pi) * u**2 * np.exp(-u*u),
                0, np.sqrt(x))[0]


x300 = E_s * MEV / (const.k * 300)
f300, f4 = fraction_below(300), fraction_below(4)
assert abs(f300 / (4 * x300**1.5 / (3 * np.sqrt(np.pi))) - 1) < 0.003

# Collision broadening and channel degeneracy
tau = mass * const.m_e * mobility * 1e-4 / const.e
broadening = const.hbar / tau / MEV
n_nm = density * 1e-14
k_fermi = np.sqrt(np.pi * n_nm)      # two spins, two valleys
E_fermi = KIN * k_fermi**2 / m_trans
side = 4000.0                        # nm, periodic box for counting states
axis = 2 * np.pi / side * np.arange(-200, 201)
count = 4 * np.sum(axis[:, None]**2 + axis[None, :]**2 < k_fermi**2)
assert abs(count / side**2 / n_nm - 1) < 0.01

mass_average = 1 / np.mean([1 / m_long, 1 / m_trans, 1 / m_trans])

print(f"effective mass: {mass:.2f} m0")
print(f"LA sound speed: {speed/1e3:.1f} km/s")
print(f"threshold E_s, formula: {E_s:.4f} meV")
print(f"threshold E_s, formula: {E_s*MEV:.3e} J")
print(f"threshold, search of conservation laws: {E_search:.4f} meV")
print(f"threshold, search with bending branch: {E_bending:.4f} meV")
print(f"wave number k_s: {k_s:.4f} 1/nm")
print(f"zone-edge wave number 2 pi/a: {q_zone:.2f} 1/nm")
print(f"example electron energy: {E_example:.2f} meV")
print(f"example electron speed: {v_ex/1e3:.1f} km/s")
print(f"example emission cone half-angle: {cone:.1f} degrees")
print(f"example largest phonon energy: {phonon_max:.3f} meV")
print(f"only energy at which one emission can stop it: {4*E_s:.3f} meV")
print(f"phonon absorbed by electron at rest: {E_abs:.3f} meV")
print(f"silicon masses, long and transverse: {m_long:.2f}, {m_trans:.2f} m0")
print(f"inverse-average mass: {mass_average:.3f} m0")
for beta_deg, value in E_valley.items():
    print(f"valley threshold, velocity at {beta_deg:.1f} deg: {value:.3f} meV")
print(f"thin-channel threshold: {E_film:.3f} meV")
print(f"LA speed range: {speed_low/1e3:.1f} to {speed_high/1e3:.1f} km/s")
print(f"E_s at low LA speed: {sound_threshold(mass, speed_low):.3f} meV")
print(f"E_s at high LA speed: {sound_threshold(mass, speed_high):.3f} meV")
print(f"transverse phonon speed: {speed_ta/1e3:.1f} km/s")
print(f"threshold for that speed: {sound_threshold(mass, speed_ta):.3f} meV")
print(f"mean thermal energy at 300 K: {1.5*const.k*300/MEV:.1f} meV")
print(f"fraction below threshold at 300 K: {f300:.2e}")
print(f"fraction below threshold at 4 K: {f4:.3f}")
print(f"temperature with kT = E_s: {E_s*MEV/const.k:.3f} K")
print(f"mobility at 300 K: {mobility:.0f} cm2/Vs")
print(f"collision time: {tau*1e12:.3f} ps")
print(f"collision broadening hbar/tau: {broadening:.2f} meV")
print(f"channel density: {density:.1e} 1/cm2")
print(f"channel Fermi energy at zero temperature: {E_fermi:.2f} meV")
print(f"nonparabolicity alpha: {alpha:.1f} 1/eV")
print(f"nonparabolicity alpha*E_s: {alpha*E_s*1e-3:.1e}")
print("no test failed")
```

Printed output:

```
effective mass: 0.26 m0
LA sound speed: 9.0 km/s
threshold E_s, formula: 0.0599 meV
threshold E_s, formula: 9.592e-24 J
threshold, search of conservation laws: 0.0599 meV
threshold, search with bending branch: 0.0599 meV
wave number k_s: 0.0202 1/nm
zone-edge wave number 2 pi/a: 11.57 1/nm
example electron energy: 1.00 meV
example electron speed: 36.8 km/s
example emission cone half-angle: 75.8 degrees
example largest phonon energy: 0.739 meV
only energy at which one emission can stop it: 0.239 meV
phonon absorbed by electron at rest: 0.239 meV
silicon masses, long and transverse: 0.92, 0.19 m0
inverse-average mass: 0.258 m0
valley threshold, velocity at 0.0 deg: 0.212 meV
valley threshold, velocity at 37.1 deg: 0.151 meV
valley threshold, velocity at 90.0 deg: 0.044 meV
thin-channel threshold: 0.044 meV
LA speed range: 8.4 to 9.4 km/s
E_s at low LA speed: 0.052 meV
E_s at high LA speed: 0.065 meV
transverse phonon speed: 5.0 km/s
threshold for that speed: 0.018 meV
mean thermal energy at 300 K: 38.8 meV
fraction below threshold at 300 K: 8.37e-05
fraction below threshold at 4 K: 0.049
temperature with kT = E_s: 0.695 K
mobility at 300 K: 1400 cm2/Vs
collision time: 0.207 ps
collision broadening hbar/tau: 3.18 meV
channel density: 1.0e+12 1/cm2
channel Fermi energy at zero temperature: 6.30 meV
nonparabolicity alpha: 0.5 1/eV
nonparabolicity alpha*E_s: 3.0e-05
no test failed
```
